\section{Site competition of carbon in two III--V crystals}

Carbon on a group-III site is a donor, $\mathrm{C_{III}^{+}}$, and on a group-V site an acceptor, $\mathrm{C_{V}^{-}}$. Let the crystal exchange atoms with a gas of group-V dimers at pressure $P$ and a fixed temperature. The premises are that all carbon is substitutional and ionized, that other charged defects are absent, that carbon is dilute and the gas ideal, and that the carriers obey Boltzmann statistics, so that $np=n_i^2$. Here $n$ and $p$ are the electron and hole densities, and $n_i$ is the intrinsic density at the equilibration temperature.

A carbon atom changes sites by
\begin{equation}
\mathrm{C_{III}^{+}}+2\,\mathrm{V_V}+2e^-\rightleftharpoons \mathrm{C_V^-}+\mathrm{V_2(gas)},
\end{equation}
where $\mathrm{V_V}$ is a host atom on its own site. One group-III site and one group-V site disappear, so the crystal keeps its site ratio. The law of mass action gives
\begin{equation}
\frac{[\mathrm{C_V^-}]}{[\mathrm{C_{III}^+}]}=\frac{K}{P}\left(\frac{n}{n_i}\right)^2=\left(\frac{n}{n_0}\right)^2,\qquad n_0=n_i\sqrt{P/K},
\end{equation}
with $K$ a pressure that depends on host and temperature. For a total carbon density $N=[\mathrm{C_{III}^+}]+[\mathrm{C_V^-}]$, neutrality requires
\begin{equation}
n-\frac{n_i^2}{n}=N\,\frac{n_0^2-n^2}{n_0^2+n^2}.
\end{equation}
Put $u=\ln(n/n_i)$, $u_0=\ln(n_0/n_i)=\tfrac12\ln(P/K)$ and $\nu=N/n_i$. Then
\begin{equation}
2\sinh u=\nu\tanh(u_0-u).
\end{equation}
The left side rises with $u$ and the right side falls, so there is one root, and it lies between $0$ and $u_0$. The crystal is n-type for $P>K$ and p-type for $P<K$. Reversing the signs of $u$ and $u_0$ leaves the equation unchanged, so the majority density $m=n_ie^{|u|}$ obeys the same law in both cases, with the ceiling $m_0=n_ie^{|u_0|}$.

If $m\gg n_i$, the minority carriers drop out and
\begin{equation}
m(m_0^2+m^2)=N(m_0^2-m^2).
\end{equation}
This gives $m\simeq N$ for $n_i\ll N\ll m_0$, and $m\simeq m_0(1-m_0/N)$ for $N\gg m_0\gg n_i$.

\subsection*{Question}

An arsenide model has the formula GaAs and exchanges $\mathrm{As_2}$; a phosphide model has the formula InP and exchanges $\mathrm{P_2}$. Both have an assumed $n_i$ of 10¹⁶ cm$^{-3}$. The assumed values of $K$ are 2.5 × 10⁵ Pa for the arsenide model and 0.25 Pa for the phosphide model. Initially $P$ is 100 Pa and $N$ is 2 × 10¹⁷ cm$^{-3}$. How does the majority density respond when

(a) the arsenide host is replaced by the phosphide host;

(b) $P$ is multiplied by 4;

(c) $N$ is multiplied by 10;

(d) $n_i$ is multiplied by 2?

In each case the other quantities among $K$, $P$, $N$ and $n_i$ are held fixed.

\subsection*{Reasoning}

Differentiating the equation for $u$ gives
\begin{equation}
\frac{\partial u}{\partial u_0}=\frac{\nu\,\mathrm{sech}^2(u_0-u)}{D},\qquad
\frac{\partial u}{\partial\ln\nu}=\frac{2\sinh u}{D},
\end{equation}
\begin{equation}
D=2\cosh u+\nu\,\mathrm{sech}^2(u_0-u).
\end{equation}
The first derivative lies between 0 and 1. The second has the sign of $u$ and a magnitude below 1.

(a) The arsenide model has $P<K$ and is p-type; the phosphide model has $P>K$ and is n-type. The carrier type reverses. The ceiling falls from 5.00 × 10¹⁷ cm$^{-3}$ for holes to 2.00 × 10¹⁷ cm$^{-3}$ for electrons. Since $m$ rises with $|u_0|$ at fixed $\nu$ and $n_i$, the majority density falls.

(b) Pressure drives carbon towards group-III sites. Because $u_0$ contains $\tfrac12\ln P$,
\begin{equation}
0<\frac{\partial\ln n}{\partial\ln P}=\frac12\frac{\partial u}{\partial u_0}<\frac12 .
\end{equation}
Electrons in the phosphide model therefore increase, by a factor below 2. Holes in the arsenide model decrease, by a factor above $1/2$.

(c) The majority density rises in both models, since $0<\partial\ln m/\partial\ln N<1$. The factor is below 10, and $m$ stays below $m_0$.

(d) At fixed $P/K$ the value of $u_0$ stays fixed, while $\nu$ is halved. Since $\ln m=\ln n_i+|u|$,
\begin{equation}
\frac{\partial\ln m}{\partial\ln n_i}=1-\frac{2\sinh|u|}{D},
\end{equation}
which lies between 0 and 1. Both majority densities rise, by factors below 2.

\subsection*{Calculation}

Solving the equation for $u$ with the minority carriers retained gives the following densities in cm$^{-3}$. Each factor is taken relative to the initial state of the same model.

\begin{center}
\begin{tabular}{lcccc}
\hline
Condition & holes, arsenide & factor & electrons, phosphide & factor\\
\hline
Initial & 1.62 × 10¹⁷ & 1 & 1.09 × 10¹⁷ & 1\\
$P\times4$ & 1.23 × 10¹⁷ & 0.757 & 1.51 × 10¹⁷ & 1.38\\
$N\times10$ & 4.07 × 10¹⁷ & 2.50 & 1.83 × 10¹⁷ & 1.67\\
$n_i\times2$ & 1.88 × 10¹⁷ & 1.16 & 1.52 × 10¹⁷ & 1.39\\
\hline
\end{tabular}
\end{center}

The first row answers (a): the host change replaces holes by electrons and multiplies the majority density by 0.672. The other rows confirm the signs and bounds of (b)--(d). Pressure moves the two majority densities in opposite directions, whereas $N$ and $n_i$ move them in the same direction.